Dear colleague,

The nine problems below derive the parameters that describe a relativistic partial wave near one energy, find the error of using them at a neighbouring energy, and evaluate both for a model of the $5d_{3/2}$ and $5d_{5/2}$ channels of gold. I use Hartree atomic units, $\hbar=m_e=e^2/4\pi\varepsilon_0=1$, in which the speed of light is $c$ = 137.036. The energy $E$ does not include the rest energy.

The electron moves inside a sphere of radius $R$ in a real, spherical, energy-independent potential $V(r)$. I take $rV(r)$ to be analytic for $0\le r\le R$, with the value $-Z$ at the origin and $0<Z<c$. The Dirac spinor has the upper component $(P/r)\,\Omega_{\kappa m}$ and the lower component $i(Q/r)\,\Omega_{-\kappa m}$, where the $\Omega$ are normalised spherical spinors. The label is $\kappa=l$ for $j=l-\tfrac12$ and $\kappa=-l-1$ for $j=l+\tfrac12$, so $d_{3/2}$ has $\kappa=2$ and $d_{5/2}$ has $\kappa=-3$.

For the real pair $\varphi=(P,Q)$ the radial Dirac equation is $H\varphi=E\varphi$, with

$$H=\begin{pmatrix}V & c\left(-\dfrac{d}{dr}+\dfrac{\kappa}{r}\right)\\ c\left(\dfrac{d}{dr}+\dfrac{\kappa}{r}\right) & V-2c^2\end{pmatrix}.\tag{1}$$

By a partial wave I mean the solution that starts as $r^s$ at the origin, with $s=\sqrt{\kappa^2-Z^2/c^2}$. No condition is imposed at $R$, so there is a partial wave for every real $E$. Its leading coefficients can be chosen independent of $E$, and the theorem on the parameter dependence of linear differential equations then makes it a smooth function of $E$.

For two pairs $u$ and $v$ of the same $\kappa$ I define a scalar product and a surface bracket,

$$\langle u|v\rangle=\int_0^R(P_uP_v+Q_uQ_v)\,dr,\qquad W[u,v]=c\,(P_uQ_v-Q_uP_v)_{r=R}.\tag{2}$$

Each partial wave is divided by a positive, energy-dependent factor so that $\|\varphi\|^2=\langle\varphi|\varphi\rangle=1$, with both components counted. A prime means $\partial/\partial r$, and a dot means $\partial/\partial E$ at fixed $r$. In formulas for surface quantities, $P$ and $Q$ stand for the values at $R$. I suppress the index $\kappa$ while we work in one channel.

## Problem 1. An overlap from surface values

Show that the overlap of two partial waves of energies $E_1$ and $E_2$ is fixed by their values on the sphere. Find a boundary condition under which $H$ is symmetric.

**Solution.** Take two smooth pairs $u$ and $v$ that vanish at the origin at least as fast as $r^s$, and form $\langle Hu|v\rangle-\langle u|Hv\rangle$. The terms of (1) that contain $V$, $2c^2$ and $\kappa/r$ form a symmetric matrix and cancel in the difference. The derivative terms leave the integrand

$$c\,(P_u'Q_v-Q_u'P_v)-c\,(Q_uP_v'-P_uQ_v')=c\,\frac{d}{dr}(P_uQ_v-Q_uP_v).$$

The expression under the derivative vanishes at the origin at least as fast as $r^{2s}$, so integration gives

$$\langle Hu|v\rangle-\langle u|Hv\rangle=W[u,v].\tag{3}$$

For two partial waves, $H\varphi_1=E_1\varphi_1$ and $H\varphi_2=E_2\varphi_2$, and therefore

$$W[\varphi_1,\varphi_2]=(E_1-E_2)\,\langle\varphi_1|\varphi_2\rangle.\tag{4}$$

For $E_1\ne E_2$ you obtain the overlap from four surface values and the energy difference.

The bracket $W[u,v]$ vanishes when the surface pairs of $u$ and $v$ are proportional. By (3), $H$ is therefore symmetric on the functions that share one prescribed ratio $Q/P$ at $R$, with $P=0$ included as the infinite ratio. I call an energy a *level* of the sphere when its partial wave has the prescribed ratio. All energy errors below are errors of such levels.

## Problem 2. The Wronskian identity

Let the two energies merge. Derive the resulting identity and find how the surface ratio $Q/P$ depends on energy.

**Solution.** Differentiate (4) with respect to $E_1$ and then set $E_1=E_2=E$. The left side becomes $W[\dot\varphi,\varphi]$. On the right, the term that keeps the factor $E_1-E_2$ vanishes, and the other term is $\langle\varphi|\varphi\rangle=1$. Written out, this is the relativistic Wronskian identity

$$\boxed{\,c\,(Q\dot P-P\dot Q)=1\quad\text{at }r=R.\,}\tag{5}$$

The potential and $\kappa$ do not appear in it, because their terms cancelled in Problem 1. If you use a partial wave that has not been normalised, the same step puts $\langle\varphi|\varphi\rangle$ on the right side.

Wherever $P\ne0$, the quotient rule and (5) give

$$\boxed{\,\frac{d}{dE}\,\frac{Q}{P}=\frac{P\dot Q-Q\dot P}{P^2}=-\frac{1}{cP^2}<0.\,}\tag{6}$$

Identity (5) also forbids $P$ and $Q$ to vanish together at $R$, so the ratio diverges at each energy where $P=0$. I call the interval between two consecutive such energies a *branch*. Since the ratio decreases and diverges at both ends, it runs from $+\infty$ to $-\infty$ across a branch and takes each finite value once. Each finite prescribed ratio thus has one level per branch.

Read in the other direction, (6) says that a small change of the prescribed ratio moves the level by $-cP^2$ times that change. The surface amplitude of the normalised wave therefore measures how strongly a level responds to the surroundings of the sphere.

## Problem 3. The linear basis

Fix an expansion energy $E_\nu$. From here on, $\varphi$, $\dot\varphi$ and $\ddot\varphi$ and their surface values are taken at $E_\nu$, and $\varphi_E$ is the partial wave at $E=E_\nu+\varepsilon$. Find the action of $H$ on these functions and their scalar products. Show that a combination of $\varphi$ and $\dot\varphi$ can reproduce any pair of surface values.

**Solution.** Since $H$ does not depend on energy, differentiating $(H-E)\varphi_E=0$ once and twice gives

$$(H-E_\nu)\varphi=0,\qquad (H-E_\nu)\dot\varphi=\varphi,\qquad (H-E_\nu)\ddot\varphi=2\dot\varphi.\tag{7}$$

Define the two numbers

$$p=\langle\dot\varphi|\dot\varphi\rangle,\qquad q=\langle\dot\varphi|\ddot\varphi\rangle=\tfrac12\,\frac{dp}{dE_\nu}.$$

Differentiating the normalisation $\langle\varphi_E|\varphi_E\rangle=1$ once and twice gives

$$\langle\varphi|\dot\varphi\rangle=0,\qquad\langle\varphi|\ddot\varphi\rangle=-p.\tag{8}$$

The second equation of (7) excludes $\dot\varphi=0$, so $p>0$. The functions $\varphi$ and $\dot\varphi$ are thus an orthogonal pair with norms $1$ and $\sqrt p$, and $p^{-1/2}$ has the dimension of an energy.

Now ask that $\alpha\varphi+\beta\dot\varphi$ have the same two surface values as a given pair $u$. The determinant of these two linear equations is $P\dot Q-Q\dot P=-1/c$ by (5), so they have a unique solution. Taking brackets with $\dot\varphi$ and $\varphi$, and using the antisymmetry of $W$ together with $W[\dot\varphi,\varphi]=1$, you find

$$\alpha=W[\dot\varphi,u],\qquad\beta=W[u,\varphi].\tag{9}$$

The Wronskian identity therefore guarantees that both components can be joined continuously to any outside function, whatever $E_\nu$ you choose.

## Problem 4. Matching the boundary condition

Choose $\omega$ so that the trial function

$$\Phi=\varphi+\omega\,\dot\varphi$$

has the same surface ratio as $\varphi_E$. Expand $\omega$ through fourth order in $\varepsilon$.

**Solution.** Put $u=\varphi_E$ in (9) and take $\omega=\beta/\alpha$:

$$\omega=-\frac{W[\varphi_E,\varphi]}{W[\varphi_E,\dot\varphi]}.\tag{10}$$

The amplitude of $\varphi_E$ cancels here. You can therefore compute $\omega$ from the prescribed ratio and the four surface values at $E_\nu$, without knowing the level $E$.

To relate $\omega$ to $\varepsilon$, introduce the overlaps $S=\langle\varphi_E|\varphi\rangle$ and $T=\langle\varphi_E|\dot\varphi\rangle$. Equation (4) gives the numerator of (10). Its derivative with respect to $E_\nu$ at fixed $E$, for which $\partial\varepsilon/\partial E_\nu=-1$, gives the denominator:

$$W[\varphi_E,\varphi]=\varepsilon S,\qquad W[\varphi_E,\dot\varphi]=-S+\varepsilon T.$$

Hence

$$\omega=\frac{\varepsilon S}{S-\varepsilon T}.\tag{11}$$

The denominator equals $1$ at $\varepsilon=0$, so $\omega$ is finite and smooth in an interval around $E_\nu$. The expansions that follow refer to $\varepsilon\to0$ within that interval.

Insert the Taylor series $\varphi_E=\varphi+\varepsilon\dot\varphi+\tfrac12\varepsilon^2\ddot\varphi+O(\varepsilon^3)$ into the overlaps. With (8),

$$S=1-\tfrac12p\varepsilon^2+O(\varepsilon^3),\qquad T=p\varepsilon+\tfrac12q\varepsilon^2+O(\varepsilon^3).$$

Then $\varepsilon T/S=p\varepsilon^2+\tfrac12q\varepsilon^3+O(\varepsilon^4)$, and the geometric series for $\omega=\varepsilon/(1-\varepsilon T/S)$ yields

$$\omega=\varepsilon+p\,\varepsilon^3+\tfrac12q\,\varepsilon^4+O(\varepsilon^5).\tag{12}$$

There is no quadratic term. The sum $E_\nu+\omega$ is thus a first estimate of the level, with the third-order error $p\varepsilon^3$.

## Problem 5. The error of the wavefunction

Normalise the matched trial function and find its distance from $\varphi_E$, both to leading order and at finite $\varepsilon$.

**Solution.** By (8), $\langle\Phi|\Phi\rangle=1+p\omega^2$. With (12), the normalised function is

$$\hat\Phi=\frac{\varphi+\omega\dot\varphi}{\sqrt{1+p\omega^2}}=\varphi+\varepsilon\dot\varphi-\tfrac12p\varepsilon^2\varphi+O(\varepsilon^3).$$

Subtracting the Taylor series of $\varphi_E$ removes the terms of order zero and one, and leaves

$$\chi=\hat\Phi-\varphi_E=-\tfrac12\varepsilon^2\,(\ddot\varphi+p\varphi)+O(\varepsilon^3).\tag{13}$$

By (8), the squared norm of $\ddot\varphi+p\varphi$ is $\langle\ddot\varphi|\ddot\varphi\rangle-2p^2+p^2$. Therefore

$$\boxed{\,\|\chi\|=K\varepsilon^2+O(|\varepsilon|^3),\qquad K=\tfrac12\sqrt{\langle\ddot\varphi|\ddot\varphi\rangle-p^2}.\,}\tag{14}$$

The coefficient $K$ cannot vanish. If it did, $\ddot\varphi$ would equal $-p\varphi$, and applying $H-E_\nu$ would give $2\dot\varphi=0$ by (7), which contradicts $p>0$. The wavefunction error is thus of second order for every choice of $E_\nu$.

At finite $\varepsilon$, both functions have unit norm, so $\|\chi\|^2=2-2\langle\varphi_E|\hat\Phi\rangle$. The overlap is $(S+\omega T)/\sqrt{1+p\omega^2}$, and (11) rearranges to $S+\omega T=\omega S/\varepsilon$. This gives

$$\|\chi\|^2=2-\frac{2\,\omega S}{\varepsilon\sqrt{1+p\omega^2}},\qquad S=\frac{W[\varphi_E,\varphi]}{\varepsilon}.\tag{15}$$

## Problem 6. The error of the energy

Estimate the level by the expectation value $E_{\rm lin}=\langle\hat\Phi|H\hat\Phi\rangle$. Find the leading error, and show how it follows from the wavefunction error.

**Solution.** Equation (7) gives $(H-E_\nu)\Phi=\omega\varphi$, and (8) gives $\langle\Phi|\varphi\rangle=1$. Hence

$$E_{\rm lin}=E_\nu+\frac{\omega}{1+p\omega^2}.\tag{16}$$

The fraction expands as $\omega-p\omega^3+O(\omega^5)$. By (12), $p\omega^3=p\varepsilon^3+O(\varepsilon^5)$, which cancels the cubic term of $\omega$ and leaves the quartic term unchanged:

$$\boxed{\,E_{\rm lin}-E=\tfrac12\,q\,(E-E_\nu)^4+O\big((E-E_\nu)^5\big).\,}\tag{17}$$

For a second derivation, write $\hat\Phi=\varphi_E+\chi$ and use $(H-E)\varphi_E=0$:

$$E_{\rm lin}-E=\langle\varphi_E|(H-E)\chi\rangle+\langle\chi|(H-E)\chi\rangle.$$

By (3), the first term equals $-W[\varphi_E,\chi]$, which is zero because the surface ratios were matched. The energy error is therefore quadratic in $\chi$. Inserting (13) and using (7) and (8), you get

$$\langle\chi|(H-E)\chi\rangle=\tfrac14\varepsilon^4\,\langle\ddot\varphi+p\varphi\,|\,2\dot\varphi\rangle+O(\varepsilon^5)=\tfrac12q\,\varepsilon^4+O(\varepsilon^5),$$

in agreement with (17).

The matching is needed for this order. If you put the Taylor coefficient $\varepsilon$ in place of $\omega$ in (16), the error becomes $-p\varepsilon^3+O(\varepsilon^5)$. Neither derivation uses a minimum principle, so neither requires the spectrum of $H$ to be bounded below. For $q\ne0$ the leading error has the sign of $q$, and halving a small $\varepsilon$ divides it by $2^4$, while the wavefunction error is divided by $2^2$.

## Problem 7. The LMTO potential parameters

For the linear muffin-tin orbital (LMTO) method I define a logarithmic derivative $D$ and a potential function $\Pi$ by

$$D=2cR\,\frac{Q}{P}-\kappa-1,\qquad\Pi=2(2l+1)\,\frac{D+l+1}{D-l}.\tag{18}$$

On a given branch, define the band centre $C$ by $D=-l-1$, the band bottom $E_{\rm b}$ by $D=0$, and the band top $E_{\rm t}$ as the upper end of the branch, where $P=0$. Choose $E_\nu=C$. Express $\Pi$ and the two edges through quantities at $C$.

**Solution.** The second row of (1) reads

$$2cQ=\frac{P'+\kappa P/r}{1+(E-V)/2c^2}.$$

For $c\to\infty$, the definition (18) therefore becomes $D=RP'/P-1$, which is $R$ times the logarithmic derivative of the radial function $P/r$. At finite $c$, equation (6) gives

$$\frac{dD}{dE}=-\frac{2R}{P^2}<0,$$

so the three energies are ordered as $E_{\rm b}<C<E_{\rm t}$.

The surface ratio of $\Phi$ differs from that of $\varphi$ by

$$\frac{Q+\omega\dot Q}{P+\omega\dot P}-\frac QP=-\frac{\omega}{cP\,(P+\omega\dot P)},$$

where (5) has removed $\dot Q$. With the abbreviations

$$\Delta=\frac{P^2}{4R},\qquad b=\frac{\dot P}{P},\qquad\gamma=b\Delta+\frac{1}{2(2l+1)},\tag{19}$$

all taken at $C$, the logarithmic derivative of the trial function obeys

$$D+l+1=-\frac{\omega}{2\Delta\,(1+b\omega)}.\tag{20}$$

Write $D-l=(D+l+1)-(2l+1)$ in (18) and insert (20). The result is

$$\Pi=\frac{\omega}{\Delta+\gamma\omega}=\frac{E-C}{\Delta+\gamma\,(E-C)}+O\big((E-C)^3\big),\tag{21}$$

where the second form uses (12). Thus $C$ is the zero of the potential function, $1/\Delta$ is its slope there, and $\gamma$ fixes its curvature. The fourth parameter, $p$, converts $\omega$ into an energy through (16).

Setting $D=0$ in (20) gives the bottom, and setting $P+\omega\dot P=0$ gives the top. For $l=2$,

$$\omega_{\rm b}=-\frac{6\Delta}{1+6b\Delta},\qquad\omega_{\rm t}=-\frac1b.\tag{22}$$

## Problem 8. Parameters for a model of the gold 5d shell

Represent the atomic sphere of the metal by the potential $V=-Z/r$, with an assumed effective charge $Z$ = 20 and an assumed radius $R$ = 3 bohr, or 1.59 Å. Take as the $5d$ branch the one on which $P(r)$ has two nodes between the origin and $R$. Every number that follows belongs to this model and is not a property of gold itself. Find the parameters of $d_{3/2}$ and $d_{5/2}$, and evaluate the left side of (5).

**Solution.** For $-2c^2<E<0$ define

$$\lambda=\sqrt{-E\,(2+E/c^2)},\qquad\rho=2\lambda r,\qquad\tau=\frac{\lambda c}{2c^2+E},$$

$$\xi=\frac Z\lambda,\qquad\eta=\xi\left(1+\frac{E}{c^2}\right),\qquad a=s-\eta.$$

Before normalisation, write the partial wave as

$$P=\rho^se^{-\rho/2}(F_1+F_2),\qquad Q=-\tau\,\rho^se^{-\rho/2}(F_1-F_2).\tag{23}$$

The sum and difference of the two radial equations, after division by their prefactors, are

$$\rho\frac{dF_1}{d\rho}+aF_1+(\kappa-\xi)F_2=0,$$

$$\rho\frac{dF_2}{d\rho}+(s+\eta-\rho)F_2+(\kappa+\xi)F_1=0.$$

Let $M_a$ denote Kummer's function ${}_1F_1(a;2s+1;\rho)$. Its contiguous relations are

$$\rho\frac{dM_a}{d\rho}+aM_a=aM_{a+1},\qquad\rho\frac{dM_{a+1}}{d\rho}+(s+\eta-\rho)M_{a+1}=(s+\eta)M_a.$$

The definitions above give $a(s+\eta)=\kappa^2-\xi^2$, so both equations are solved by

$$F_1=(\xi-\kappa)\,M_a,\qquad F_2=a\,M_{a+1}.\tag{24}$$

By (18), the centre condition $D=-3$ is $Q=0$ for $\kappa=2$ and $2cRQ=-5P$ for $\kappa=-3$. I solve these conditions for $C$ with (23) and (24), and normalise the waves by numerical integration of (2). The energy derivatives are central differences of normalised waves, with a step of 0.0002 hartree.

| Quantity at $E_\nu=C$ | $5d_{3/2}$ | $5d_{5/2}$ |
|---|---|---|
| $C$ (hartree) | -8.0596 | -8.0541 |
| $P^2$ (1/bohr) | 0.106 | 0.107 |
| $b$ (1/hartree) | −7.18 | −7.13 |
| $\Delta$ (eV) | 0.240 | 0.242 |
| $\gamma$ | 0.0367 | 0.0367 |
| $p$ (1/hartree²) | 1.44 | 1.44 |
| $q$ (1/hartree³) | 0.947 | 0.942 |
| $K$ (1/hartree²) | 0.415 | 0.414 |
| $c(Q\dot P-P\dot Q)$ | 1.00000 | 1.00000 |

The last row is computed from surface values, while the normalisation came from a volume integral, so it tests (5) in each channel. The $5d_{5/2}$ centre lies above the $5d_{3/2}$ centre, and their difference, the spin–orbit splitting of the model, is 0.148 eV.

## Problem 9. The linearisation error in the two 5d channels

For the same model, confirm the coefficients in (14) and (17). Then find the errors of the linear basis at the band edges.

**Solution.** For a chosen offset $\varepsilon$, equations (23) and (24) supply the surface ratio, (10) supplies $\omega$, and (16) supplies $E_{\rm lin}$. Let $\bar\delta$ be the mean of the errors $E_{\rm lin}-E$ at $+\varepsilon$ and $-\varepsilon$. The fifth-order term cancels in this mean, so (17) predicts $\bar\delta/\varepsilon^4=q/2+O(\varepsilon^2)$.

| Quantity (1/hartree³) | $5d_{3/2}$ | $5d_{5/2}$ |
|---|---|---|
| $\bar\delta/\varepsilon^4$ at $\varepsilon$ = 0.02 hartree | 0.473 | 0.470 |
| $\bar\delta/\varepsilon^4$ at $\varepsilon$ = 0.01 hartree | 0.473 | 0.470 |
| $q/2$ | 0.473 | 0.471 |

Doubling the offset multiplies the mean error of $5d_{5/2}$ by 16.0, against the limiting value $2^4$. For the same channel at $\varepsilon$ = ±0.01 hartree, direct integration gives a mean $\|\chi\|/\varepsilon^2$ of 0.414 per hartree², against $K$ = 0.414 per hartree².

For the edges, I first solve $D=0$ and $P=0$ with the full partial wave, which gives the offset $\varepsilon=E-C$ of each edge. Equation (22) then gives $\omega$ from the parameters of Problem 8, equation (16) gives $E_{\rm lin}$, and (15) gives the wavefunction error. These formulas hold at finite $\varepsilon$, so the entries include the orders beyond (14) and (17).

| Edge | $\varepsilon$ (eV) | $\omega-\varepsilon$ (meV) | $E_{\rm lin}-E$ (meV) | $\lVert\chi\rVert$ (%) |
|---|---|---|---|---|
| $5d_{3/2}$ bottom | −2.30 | −23.3 | 0.88 | 0.38 |
| $5d_{3/2}$ top | 3.69 | 105 | 1.8 | 0.38 |
| $5d_{5/2}$ bottom | −2.31 | −23.6 | 0.90 | 0.39 |
| $5d_{5/2}$ top | 3.71 | 107 | 1.8 | 0.39 |

At each of the four edges, the expectation value $E_{\rm lin}$ lies closer to the level than the first estimate $C+\omega$. The widths $E_{\rm t}-E_{\rm b}$ of the model are 5.98 eV for $5d_{3/2}$ and 6.02 eV for $5d_{5/2}$.

The splitting of the centres carries no linearisation error, because each channel is expanded about its own centre and has $\varepsilon=0$ there. If you keep the three parameters $C$, $\Delta$ and $\gamma$ for each channel, you reproduce the four edges with a largest error of 107 meV. If you add $p$, the largest error falls to 1.8 meV, which is 0.030 % of the narrower of the two $5d$ bands.